# Which electron-beam energies displace only carbon in SiC?: verification in Python

```python
"""Electron-beam window for displacing carbon but not silicon in SiC.

Result under test: an electron (rest energy m, kinetic energy E) striking an
atom (rest energy M) at rest gives it at most
    T_max = 2 M E (E + 2 m) / ((m + M)^2 + 2 M E),
and the beam energy needed for a recoil T is
    E_d = T/2 - m + sqrt(T^2/4 + M T/2 + m^2 (1 + T/(2 M))).
Direct window: E_d(carbon, 20 eV) <= E < E_d(silicon, 35 eV).
A stricter upper edge also excludes silicon displaced by carbon recoils.
All energies, and momenta times c, are in eV inside the program.
"""
from itertools import product
import numpy as np
from mpmath import mp, mpf, sqrt, cos, pi
from scipy import constants as const

mp.dps = 40
MEV = mpf(10) ** 6
m_e = mpf(const.value("electron mass energy equivalent in MeV")) * MEV
unit_mass = mpf(const.value("atomic mass constant energy equivalent in MeV")) * MEV
M_C = 12 * unit_mass                      # carbon-12
M_C13 = mpf("13.00335") * unit_mass       # carbon-13
M_Si = mpf("27.97693") * unit_mass        # silicon-28
Td_C, Td_Si = mpf(20), mpf(35)            # posed threshold recoil energies


# ---------- derived formulas ----------
def recoil_formula(E, M):
    return 2 * M * E * (E + 2 * m_e) / ((m_e + M) ** 2 + 2 * M * E)


def beam_formula(T, M):
    return T / 2 - m_e + sqrt(T**2 / 4 + M * T / 2 + m_e**2 * (1 + T / (2 * M)))


def beam_heavy_atom(T, M):
    return sqrt(m_e**2 + M * T / 2) - m_e


def beam_nonrelativistic(T, M):
    return (M + m_e) ** 2 * T / (4 * M * m_e)


# ---------- independent road: conservation laws solved numerically ----------
def bisect(function, low, high, steps=110):
    """Root of a function that is negative at low and positive at high."""
    low, high = mpf(low), mpf(high)
    assert function(low) < 0 < function(high)
    for _ in range(steps):
        middle = (low + high) / 2
        if function(middle) < 0:
            low = middle
        else:
            high = middle
    return (low + high) / 2


def head_on(kinetic, m, M, target_momentum=0):
    """Final kinetic energy of the target in a one-dimensional elastic hit."""
    p = sqrt(kinetic * (kinetic + 2 * m))
    k = mpf(target_momentum)
    total = kinetic + m + sqrt(k**2 + M**2)

    def energy_excess(q):
        return sqrt((p - q) ** 2 + m**2) + sqrt((k + q) ** 2 + M**2) - total

    q = bisect(energy_excess, p / 100, 5 * p / 2)
    return sqrt((k + q) ** 2 + M**2) - M


def recoil_at_angle(E, M, angle):
    """Recoil energy when the electron leaves at a given laboratory angle."""
    p = sqrt(E * (E + 2 * m_e))
    total = E + m_e + M

    def energy_excess(p_out):
        recoil_squared = p**2 + p_out**2 - 2 * p * p_out * cos(angle)
        return sqrt(p_out**2 + m_e**2) + sqrt(recoil_squared + M**2) - total

    p_out = bisect(energy_excess, 0, p)
    return E + m_e - sqrt(p_out**2 + m_e**2)


def close(a, b, relative):
    return abs(a - b) <= relative * abs(b)


# Recoil formula, its rise with energy, and backscattering as the maximum
for M in (M_C, M_Si):
    previous = mpf(0)
    for E in (mpf(1000), mpf(100000), mpf(300000), mpf(2000000)):
        solved = head_on(E, m_e, M)
        assert close(recoil_formula(E, M), solved, mpf(10) ** -15)
        assert solved > previous
        previous = solved
    scan = [recoil_at_angle(mpf(200000), M, pi * j / 12) for j in range(1, 13)]
    assert all(b > a for a, b in zip(scan, scan[1:]))
    assert close(scan[-1], recoil_formula(mpf(200000), M), mpf(10) ** -15)

# Threshold formula against bisection on the numerically solved collision
edge_C = beam_formula(Td_C, M_C)
edge_Si = beam_formula(Td_Si, M_Si)
for T, M, edge in ((Td_C, M_C, edge_C), (Td_Si, M_Si, edge_Si)):
    found = bisect(lambda E: head_on(E, m_e, M) - T, 10000, 1000000, 50)
    assert close(edge, found, mpf(10) ** -12)
    assert abs(beam_heavy_atom(T, M) - found) < T
    # slow limit: relativistic corrections are about 1e-5 at a few eV
    slow = beam_nonrelativistic(mpf("0.001"), M)
    assert close(head_on(slow, m_e, M), mpf("0.001"), mpf(10) ** -4)
    assert beam_nonrelativistic(T, M) > found

# Secondary collisions: carbon recoil striking silicon
fraction = 4 * M_C * M_Si / (M_C + M_Si) ** 2
assert close(head_on(mpf(50), M_C, M_Si) / 50, fraction, mpf(10) ** -6)
edge_strict = beam_formula(Td_Si / fraction, M_C)
found = bisect(
    lambda E: head_on(head_on(E, m_e, M_C), M_C, M_Si) - Td_Si,
    50000, 500000, 40)
assert close(edge_strict, found, mpf(10) ** -6)
assert edge_C < edge_strict < edge_Si

# All chains of up to four atoms, each struck head-on while at rest
E_work = mpf(150000)
masses = {"C": M_C, "Si": M_Si}
best = {"C": mpf(0), "Si": mpf(0)}
for length in range(1, 5):
    for chain in product(masses, repeat=length):
        energy, striker = E_work, m_e
        for atom in chain:
            energy = head_on(energy, striker, masses[atom])
            striker = masses[atom]
        best[chain[-1]] = max(best[chain[-1]], energy)
work_C = recoil_formula(E_work, M_C)
assert close(best["C"], work_C, mpf(10) ** -6)
assert close(best["Si"], fraction * work_C, mpf(10) ** -6)

# Atomic motion: one Einstein oscillator per element, rough mode energies
temperature = 300.0
kT = const.k * temperature / const.e
mode_C, mode_Si = 0.100, 0.060


def mean_kinetic(mode):
    return mode / 4 / np.tanh(mode / (2 * kT))


x = np.linspace(-9, 9, 601)
h = x[1] - x[0]
kinetic_matrix = (np.diag(np.full(x.size, 1 / h**2))
                  - np.diag(np.full(x.size - 1, 0.5 / h**2), 1)
                  - np.diag(np.full(x.size - 1, 0.5 / h**2), -1))
levels, states = np.linalg.eigh(kinetic_matrix + np.diag(x**2 / 2))
kinetic_levels = np.sum(states * (kinetic_matrix @ states), axis=0)
for mode in (mode_C, mode_Si):
    weights = np.exp(-(levels - levels[0]) * mode / kT)
    on_grid = mode * np.sum(weights * kinetic_levels) / np.sum(weights)
    # grid spacing 0.03 gives errors of order 1e-4
    assert abs(on_grid / mean_kinetic(mode) - 1) < 1e-3

K_C, K_Si = mpf(float(mean_kinetic(mode_C))), mpf(float(mean_kinetic(mode_Si)))


def momentum(K, M):
    return sqrt(K * (K + 2 * M))


for E, M, K in ((edge_C, M_C, K_C), (edge_Si, M_Si, K_Si)):
    moving = head_on(E, m_e, M, momentum(K, M))
    added = (sqrt(recoil_formula(E, M)) + sqrt(K)) ** 2
    assert close(added, moving, mpf(10) ** -4)


def edge_with_motion(T, M, K, number_rms):
    return beam_formula((sqrt(T) - number_rms * sqrt(K)) ** 2, M)


# Practical beam: both atoms moving forward at three times the rms speed
fast_C = head_on(E_work, m_e, M_C, 3 * momentum(K_C, M_C))
fast_Si = head_on(fast_C, M_C, M_Si, 3 * momentum(K_Si, M_Si))
direct_fast_Si = head_on(E_work, m_e, M_Si, 3 * momentum(K_Si, M_Si))
assert work_C > Td_C and fast_Si < Td_Si and direct_fast_Si < Td_Si


# ---------- printed numbers ----------
def show(label, value, unit, digits=1):
    print(f"{label}: {float(value):.{digits}f} {unit}")


show("electron rest energy", m_e / 1000, "keV", 3)
show("C-12 rest energy", M_C / 10**9, "GeV", 4)
show("Si-28 rest energy", M_Si / 10**9, "GeV", 4)
show("threshold recoil C", Td_C, "eV", 0)
show("threshold recoil Si", Td_Si, "eV", 0)
show("electron rest energy squared", m_e**2 / 10**6, "keV^2", 0)
show("C: M c^2 T/2", M_C * Td_C / 2 / 10**6, "keV^2", 0)
show("Si: M c^2 T/2", M_Si * Td_Si / 2 / 10**6, "keV^2", 0)
show("C: total electron energy at edge", (edge_C + m_e) / 1000, "keV", 2)
show("Si: total electron energy at edge", (edge_Si + m_e) / 1000, "keV", 2)
show("C displacement edge", edge_C / 1000, "keV", 2)
show("Si direct displacement edge", edge_Si / 1000, "keV", 2)
show("width of direct window", (edge_Si - edge_C) / 1000, "keV")
show("exact minus hand formula, C", edge_C - beam_heavy_atom(Td_C, M_C), "eV")
show("exact minus hand formula, Si", edge_Si - beam_heavy_atom(Td_Si, M_Si), "eV")
show("nonrelativistic edge C", beam_nonrelativistic(Td_C, M_C) / 1000, "keV")
show("nonrelativistic edge Si", beam_nonrelativistic(Td_Si, M_Si) / 1000, "keV")
show("largest energy fraction C to Si", fraction, "(no unit)", 4)
show("C recoil able to displace Si", Td_Si / fraction, "eV", 2)
show("strict upper edge", edge_strict / 1000, "keV", 2)
show("width of strict window", (edge_strict - edge_C) / 1000, "keV")
show("C recoil at Si direct edge", recoil_formula(edge_Si, M_C), "eV")
print("beam keV | C recoil eV | Si recoil eV | Si via C eV")
for beam in (80, 100, 150, 200, 300, 350):
    to_C = recoil_formula(mpf(beam) * 1000, M_C)
    to_Si = recoil_formula(mpf(beam) * 1000, M_Si)
    print(f"{beam} | {float(to_C):.2f} | {float(to_Si):.2f}"
          f" | {float(fraction * to_C):.2f}")
show("temperature", temperature, "K", 0)
show("rough mode energy C", mode_C * 1000, "meV", 0)
show("rough mode energy Si", mode_Si * 1000, "meV", 0)
show("mean kinetic energy along beam, C", K_C * 1000, "meV")
show("mean kinetic energy along beam, Si", K_Si * 1000, "meV")
for n in (1, 3):
    show(f"C edge, {n} rms forward motion",
         edge_with_motion(Td_C, M_C, K_C, n) / 1000, "keV")
    show(f"Si direct edge, {n} rms forward motion",
         edge_with_motion(Td_Si, M_Si, K_Si, n) / 1000, "keV")
for change in (-5, 5):
    show(f"C edge, threshold {Td_C + change} eV".replace(".0 ", " "),
         beam_formula(Td_C + change, M_C) / 1000, "keV")
    show(f"Si direct edge, threshold {Td_Si + change} eV".replace(".0 ", " "),
         beam_formula(Td_Si + change, M_Si) / 1000, "keV")
    show(f"strict edge, Si threshold {Td_Si + change} eV".replace(".0 ", " "),
         beam_formula((Td_Si + change) / fraction, M_C) / 1000, "keV")
show("C-13 displacement edge", beam_formula(Td_C, M_C13) / 1000, "keV")
show("150 keV, 3 rms motion: C recoil", fast_C, "eV")
show("150 keV, 3 rms motion: Si via C", fast_Si, "eV")
show("150 keV, 3 rms motion: Si direct", direct_fast_Si, "eV")
print("finished without a failed check")
```

Output:

```
electron rest energy: 510.999 keV
C-12 rest energy: 11.1779 GeV
Si-28 rest energy: 26.0603 GeV
threshold recoil C: 20 eV
threshold recoil Si: 35 eV
electron rest energy squared: 261120 keV^2
C: M c^2 T/2: 111779 keV^2
Si: M c^2 T/2: 456056 keV^2
C: total electron energy at edge: 610.66 keV
Si: total electron energy at edge: 846.88 keV
C displacement edge: 99.67 keV
Si direct displacement edge: 335.88 keV
width of direct window: 236.2 keV
exact minus hand formula, C: 10.0 eV
exact minus hand formula, Si: 17.5 eV
nonrelativistic edge C: 109.4 keV
nonrelativistic edge Si: 446.3 keV
largest energy fraction C to Si: 0.8403 (no unit)
C recoil able to displace Si: 41.65 eV
strict upper edge: 191.81 keV
width of strict window: 92.1 keV
C recoil at Si direct edge: 81.6 eV
beam keV | C recoil eV | Si recoil eV | Si via C eV
80 | 15.77 | 6.77 | 13.25
100 | 20.07 | 8.61 | 16.87
150 | 31.45 | 13.49 | 26.43
200 | 43.72 | 18.76 | 36.74
300 | 70.95 | 30.44 | 59.62
350 | 85.91 | 36.85 | 72.18
temperature: 300 K
rough mode energy C: 100 meV
rough mode energy Si: 60 meV
mean kinetic energy along beam, C: 26.1 meV
mean kinetic energy along beam, Si: 18.3 meV
C edge, 1 rms forward motion: 93.1 keV
Si direct edge, 1 rms forward motion: 323.6 keV
C edge, 3 rms forward motion: 80.6 keV
Si direct edge, 3 rms forward motion: 299.5 keV
C edge, threshold 15 eV: 76.3 keV
Si direct edge, threshold 30 eV: 296.5 keV
strict edge, Si threshold 30 eV: 167.7 keV
C edge, threshold 25 eV: 122.1 keV
Si direct edge, threshold 40 eV: 373.5 keV
strict edge, Si threshold 40 eV: 215.1 keV
C-13 displacement edge: 107.3 keV
150 keV, 3 rms motion: C recoil: 37.1 eV
150 keV, 3 rms motion: Si via C: 33.0 eV
150 keV, 3 rms motion: Si direct: 16.6 eV
finished without a failed check
```
